# First-order Mason–Schamp ion mobility from kinetic momentum balance, part 1

(Sections cited here and not found follow in the second part.)

## First half: from the Boltzmann equation to the mobility

Ions of mass $m$ and charge $q>0$ drift through a uniform gas of atoms of mass $M$, number density $N$ and temperature $T$. A constant field $E$ points along $z$. The ions are so dilute that they meet only neutral atoms, and the gas stays in equilibrium at rest. Collisions are binary, elastic and classical, with a central force. The ion swarm is uniform and steady. The mobility is $K=v_d/E$, where $v_d=\langle v_z\rangle$ is the drift speed.

The notation for a collision is as follows. The ion and atom velocities are $\mathbf v$ and $\mathbf V$, the relative velocity is $\mathbf g=\mathbf v-\mathbf V$, and primes mark values after the collision. The reduced mass is $\mu=mM/(m+M)$ and the relative energy is $\varepsilon=\mu g^2/2$. The deflection angle is $\chi$, the impact parameter is $b$, and $d\sigma=b\,db\,d\phi$. The equations are in SI form, since the application is to a gas discharge.

### (a) What force balance does the Boltzmann equation impose?

**Question.** Find the exact relation between the field and the velocity distribution that follows from momentum conservation. Which property of a collision enters it?

**Solution.** Let $f(\mathbf v)$ and $F(\mathbf V)$ be the ion and atom velocity distributions, each normalized to one. The steady, uniform Boltzmann equation is

$$\frac{qE}{m}\frac{\partial f}{\partial v_z}=N\int d^3V\int d\sigma\,g\,[f(\mathbf v')F(\mathbf V')-f(\mathbf v)F(\mathbf V)].$$

Multiply by a function $\psi(\mathbf v)$ and integrate over $\mathbf v$. On the left, integration by parts moves the derivative to $\psi$ and gives a minus sign, because $f$ vanishes at large speed. On the right, exchange the names of primed and unprimed velocities in the first term. This is allowed because an elastic collision keeps $g'=g$ and $d^3v'\,d^3V'=d^3v\,d^3V$, and because a central force gives the reversed collision the same cross section. The first term then carries $\psi(\mathbf v')$, and

$$-\frac{qE}{m}\Big\langle\frac{\partial\psi}{\partial v_z}\Big\rangle=N\Big\langle g\int d\sigma\,(\psi'-\psi)\Big\rangle .$$

Changing both signs gives the moment equation

$$\frac{qE}{m}\Big\langle\frac{\partial\psi}{\partial v_z}\Big\rangle=N\Big\langle g\int d\sigma\,(\psi-\psi')\Big\rangle. \tag{1}$$

The average on the right is over $f(\mathbf v)F(\mathbf V)$.

Choose $\psi=mv_z$, so that the left side is $qE$. To find the momentum lost in a collision, introduce the centre-of-mass velocity $\mathbf G=(m\mathbf v+M\mathbf V)/(m+M)$. Then

$$\mathbf v=\mathbf G+\frac{M}{m+M}\mathbf g,\qquad m(\mathbf v-\mathbf v')=\mu(\mathbf g-\mathbf g'),$$

since $\mathbf G$ is conserved. The final relative velocity has a component $g\cos\chi$ along $\mathbf g$ and a component $g\sin\chi$ perpendicular to it. The perpendicular part vanishes on integration over the azimuth $\phi$, so

$$\int d\sigma\,(\mathbf g-\mathbf g')=\mathbf g\,Q_m(g),\qquad Q_m=2\pi\int_0^\infty(1-\cos\chi)\,b\,db. \tag{2}$$

The quantity $Q_m$ is the momentum-transfer cross section. Equation (1) becomes

$$qE=N\mu\,\langle g\,g_z\,Q_m(g)\rangle. \tag{3}$$

The field force equals the mean friction force. Grazing collisions have $1-\cos\chi\approx\chi^2/2$ and count little, whereas a head-on reversal counts twice as much as a deflection by a right angle.

Equation (3) holds at any field within the stated model, but it still contains the unknown $f$. There is one immediate exception. If $\nu=NgQ_m$ does not depend on $g$, the friction is $\mu\nu\langle g_z\rangle$. The atoms have zero mean velocity, so $\langle g_z\rangle=v_d$ and

$$qE=\mu\nu v_d. \tag{4}$$

In that case the mobility is $q/(\mu\nu)$ whatever the shape of $f$.

### (b) What does a drifting Gaussian give?

**Question.** Close the balance with a Gaussian ion distribution, keep the first order in the drift, and express the mobility through a thermal average of $Q_m$.

**Solution.** Suppose that the ions have a Gaussian distribution centred at $\mathbf v_d$ with temperature $T_i$. The difference of two independent Gaussian velocities is Gaussian, and its variances add. Define $T_{\rm eff}$ by

$$\frac{kT_{\rm eff}}{\mu}=\frac{kT_i}{m}+\frac{kT}{M},\qquad \Theta=kT_{\rm eff}.$$

The relative velocity then has the distribution

$$f_{\rm rel}(\mathbf g)=\Big(\frac{\mu}{2\pi\Theta}\Big)^{3/2}\exp\!\Big[-\frac{\mu|\mathbf g-\mathbf v_d|^2}{2\Theta}\Big].$$

Expand the square in the exponent. The term in $v_d^2$ is of second order, and the cross term gives

$$f_{\rm rel}\approx f_0(g)\Big[1+\frac{\mu g_zv_d}{\Theta}\Big],\qquad f_0=\Big(\frac{\mu}{2\pi\Theta}\Big)^{3/2}e^{-\mu g^2/2\Theta}. \tag{5}$$

The expansion is controlled when $v_d\ll(\Theta/\mu)^{1/2}$.

Insert (5) into (3). The term with $f_0$ alone is odd in $g_z$ and integrates to zero. In the other term the angular average of $g_z^2$ is $g^2/3$. With $\langle\cdot\rangle_0$ for an average over $f_0$,

$$qE=\frac{N\mu^2v_d}{3\Theta}\,\langle g^3Q_m\rangle_0. \tag{6}$$

The average is

$$\langle g^3Q_m\rangle_0=4\pi\Big(\frac{\mu}{2\pi\Theta}\Big)^{3/2}\int_0^\infty g^5Q_m\,e^{-\mu g^2/2\Theta}\,dg.$$

Two of the five powers of $g$ come from the volume element. Now change to energy. From $g^2=2\varepsilon/\mu$ and $g\,dg=d\varepsilon/\mu$,

$$g^5dg=g^4\,g\,dg=\frac{4\varepsilon^2}{\mu^3}\,d\varepsilon.$$

Define the temperature-averaged collision integral

$$\Omega(T)=\frac{1}{2(kT)^3}\int_0^\infty\varepsilon^2e^{-\varepsilon/kT}Q_m(\varepsilon)\,d\varepsilon. \tag{7}$$

It is an area. The factor $1/2$ makes $\Omega=Q_m$ for a constant cross section, because $\int_0^\infty x^2e^{-x}dx=2$. Other normalizations of the integral called $\Omega^{(1,1)}$ exist, and the numerical factor in the mobility changes with them.

The energy integral equals $2\Theta^3\Omega(T_{\rm eff})$, so

$$\langle g^3Q_m\rangle_0=4\pi\Big(\frac{\mu}{2\pi\Theta}\Big)^{3/2}\frac{4}{\mu^3}\,2\Theta^3\Omega=\frac{16}{\sqrt{2\pi}}\Big(\frac{\Theta}{\mu}\Big)^{3/2}\Omega, \tag{8}$$

where $32\pi/(2\pi)^{3/2}=16/\sqrt{2\pi}$. Substitution in (6) leaves the powers $\mu^{2-3/2}=\mu^{1/2}$ and $\Theta^{3/2-1}=\Theta^{1/2}$:

$$qE=\frac{16}{3\sqrt{2\pi}}\,N\sqrt{\mu kT_{\rm eff}}\;\Omega(T_{\rm eff})\,v_d .$$

Solving for $v_d/E$ gives the first-order Mason–Schamp mobility,

$$K_1=\frac{3q}{16N}\Big(\frac{2\pi}{\mu kT_{\rm eff}}\Big)^{1/2}\frac{1}{\Omega(T_{\rm eff})}. \tag{9}$$

The weight $\varepsilon^2e^{-\varepsilon/kT}$ in (7) is largest at $2kT$ and has its mean at $3kT$. Friction therefore samples collisions well above the energy $kT$: fast pairs meet more often and carry more momentum.

Two limits show the temperature dependence. A constant $Q_m$ gives $K_1\propto T_{\rm eff}^{-1/2}$. If instead $Q_m=c\,\varepsilon^{-1/2}$, then $\Omega=(3\sqrt\pi/8)\,c\,(kT_{\rm eff})^{-1/2}$ and $K_1=q/(Nc\sqrt{2\mu})$. The temperature has dropped out. Here $\nu=NgQ_m=Nc\sqrt{2/\mu}$, so this agrees with (4).

### (c) Which temperature belongs in the formula?

**Question.** Use the energy balance to relate $T_{\rm eff}$ to the gas temperature and the drift speed. State where the relation is exact.

**Solution.** Put $\psi=mv^2/2$ in (1). The left side is $qEv_d$, the power supplied by the field. On the right, $g'=g$ and conservation of $\mathbf G$ leave only the cross term of the square:

$$\frac m2(v^2-v'^2)=\frac{mM}{m+M}\,\mathbf G\cdot(\mathbf g-\mathbf g')=\mu\,\mathbf G\cdot(\mathbf g-\mathbf g').$$

With (2), the energy balance is $qEv_d=N\mu\langle gQ_m\,\mathbf G\cdot\mathbf g\rangle$. For constant $\nu=NgQ_m$ the average can be done without knowing $f$. Multiplying out,

$$(m+M)\,\mathbf G\cdot\mathbf g=mv^2-MV^2+(M-m)\,\mathbf v\cdot\mathbf V .$$

The last term averages to zero, because $\mathbf V$ is independent of $\mathbf v$ and has zero mean. Also $M\langle V^2\rangle=3kT$. Using (4) for $qE$,

$$\mu\nu v_d^2=\mu\nu\,\frac{m\langle v^2\rangle-3kT}{m+M}\quad\Rightarrow\quad m\langle v^2\rangle=3kT+(m+M)v_d^2. \tag{10}$$

The term $mv_d^2$ is the directed motion. The term $Mv_d^2$ is random motion: collisions come at random times and, in general, with random deflections, which spreads the velocities about $\mathbf v_d$.

The relative motion has $\langle g^2\rangle=\langle v^2\rangle+3kT/M$. Multiply by $\mu$ and use $\mu/m+\mu/M=1$ and $\mu(m+M)/m=M$:

$$\mu\langle g^2\rangle=3kT+Mv_d^2 .$$

The linear term in (5) is odd and does not contribute to $\langle g^2\rangle$, so the truncated distribution has $\mu\langle g^2\rangle=3kT_{\rm eff}$. Matching the two gives

$$T_{\rm eff}=T+\frac{Mv_d^2}{3k}. \tag{11}$$

This convention counts the total relative energy. The width about the drifting centre would contain $(M-\mu)v_d^2$ instead. The difference is of second order in $v_d$, which (5) does not resolve.

Relation (11) is exact for constant $gQ_m$. For other cross sections it is an approximate closure. It is applied self-consistently: $v_d=K_1E$ depends on $T_{\rm eff}$, which depends on $v_d$. Since $NK_1$ is a function of $T_{\rm eff}$ alone, the drift speed at given $T$ depends on the field through $E/N$.

Equation (11) also limits the expansion parameter of (5). From $kT_{\rm eff}>Mv_d^2/3$,

$$\frac{\mu v_d^2}{kT_{\rm eff}}<\frac{3\mu}{M}=\frac{3m}{m+M}. \tag{12}$$

For light ions in a heavy gas it stays small at any field. For ions of comparable or larger mass it can reach order one.

### (d) On which side of the true mobility does the formula err?

**Question.** At vanishing field, compare $K_1$ with the mobility $K$ from the full Boltzmann equation.

**Solution.** Write $f=f_M(1+h)$, where $f_M$ is the Maxwellian at $T$ and $h$ is linear in $E$. Now $\langle\cdot\rangle_0$ means the equilibrium average over ions and atoms. Apply (1) to any function $\phi(\mathbf v)$. Integration by parts with $\partial f_M/\partial v_z=-(mv_z/kT)f_M$ turns the left side into $(qE/kT)\langle v_z\phi\rangle_0$. On the right, the equilibrium part vanishes. In the part linear in $h$, exchange primed and unprimed velocities, which leaves $f_MF$ unchanged by energy conservation, and take half the sum of both forms:

$$A(\phi,h)=\frac{qE}{kT}\langle v_z\phi\rangle_0,\quad A(\phi,h)=\frac N2\Big\langle g\!\int\! d\sigma\,(\phi-\phi')(h-h')\Big\rangle_0. \tag{13}$$

The form $A$ is symmetric and $A(\phi,\phi)\ge0$. Setting $\phi=h$ gives $A(h,h)=(qE/kT)v_d$, because $v_d=\langle v_zh\rangle_0$. The Cauchy–Schwarz inequality $A(\phi,h)^2\le A(\phi,\phi)A(h,h)$ then yields

$$K\ge\frac{q}{kT}\,\frac{\langle v_z\phi\rangle_0^2}{A(\phi,\phi)}. \tag{14}$$

Take $\phi=v_z$. Then $\langle v_z^2\rangle_0=kT/m$. Also $v_z-v_z'=(\mu/m)(g_z-g_z')$, and the isotropic average of $(g_z-g_z')^2$ is $|\mathbf g-\mathbf g'|^2/3=2g^2(1-\cos\chi)/3$. Therefore

$$A(v_z,v_z)=\frac{N\mu^2}{3m^2}\langle g^3Q_m\rangle_0,\qquad K\ge\frac{3qkT}{N\mu^2\langle g^3Q_m\rangle_0}.$$

The right side is the mobility given by (6) with $T_{\rm eff}=T$. Hence $K\ge K_1$ at zero field: "first order" means that one velocity function is used, and the truncation overestimates the friction. For constant $gQ_m$, equation (4) shows that equality holds.
## Second half: a cross section, numbers and limits

The symbols are those of the first half: ion mass $m$, atom mass $M$, reduced mass $\mu$, gas density $N$, relative speed $g$ and relative energy $\varepsilon=\mu g^2/2$. The momentum-transfer cross section $Q_m$ is defined in (2) and its thermal average $\Omega$ in (7). The first-order mobility is

$$K_1=\frac{3q}{16N}\Big(\frac{2\pi}{\mu kT_{\rm eff}}\Big)^{1/2}\frac1{\Omega(T_{\rm eff})},\qquad T_{\rm eff}=T+\frac{Mv_d^2}{3k}.$$

At zero field $K_1$ is a lower bound to the Boltzmann mobility $K$, by (14).

### (e) How large can the zero-field error be?

**Question.** Find the error for rigid spheres when the ion is much lighter than the atom. Then estimate it for comparable masses.

So far, the force balance and a drifting Gaussian have given the first-order mobility $K_1$, the energy balance has supplied its effective temperature, and $K_1$ has been shown to be a lower bound to the Boltzmann mobility at zero field. It remains to find the size of the zero-field error, to obtain the cross section for a polarizable atom, and to evaluate an example and its limits in a discharge.
